\section*{Out-diffusion through a surface with a radiation condition}

\subsection*{Problem}

Dissolved oxygen leaves a Czochralski silicon wafer during an anneal. The wafer is modelled as the half-line $x>0$, with a constant diffusivity $D$, no precipitation or other reaction in the bulk, and no oxygen entering from the ambient. The outward flux at the surface is $S\,C(0,t)$, where $C$ is the concentration and $S>0$ is a constant transfer velocity. Since the flux along $+x$ is $-D\,\partial_x C$,
\begin{equation}
\partial_t C=D\,\partial_x^2C,\qquad
D\,\partial_xC=S\,C\quad\text{at }x=0,\qquad
C(x,0)=C_0 .
\label{eq:problem}
\end{equation}
The assumed parameters of the model are $D=1.0 \times 10^{-10}$~cm$^2$/s, $S=3.0 \times 10^{-6}$~cm/s and $C_0=1.0 \times 10^{18}$~cm$^{-3}$. The anneal lasts $t=14400$~s. All numerical results are those of this model.

The Green's function $G(x,x_0,t)$ obeys the same differential equation and boundary condition, vanishes as $x\to\infty$, and starts from $\delta(x-x_0)$ with $x_0>0$. Define
\begin{equation}
h=\frac SD,\qquad \ell=\sqrt{Dt},\qquad \beta=h\ell,\qquad
\xi=\frac{x}{2\ell},\qquad \eta=\frac{x+x_0}{2\ell},
\label{eq:defs}
\end{equation}
and the free kernel $g(y)=e^{-y^2/4\ell^2}/(2\sqrt\pi\,\ell)$. The function to be used, derived in part (d), is
\begin{equation}
\begin{aligned}
G&=g(x-x_0)+g(x+x_0)-T,\\
T&=h\,e^{h(x+x_0)+h^2Dt}\,
\operatorname{erfc}\!\left(\frac{x+x_0}{2\sqrt{Dt}}+h\sqrt{Dt}\right).
\end{aligned}
\label{eq:G}
\end{equation}
Find the concentration profile and the oxygen lost per unit area,
\begin{equation}
C(x,t)=C_0\int_0^\infty G\,dx_0,\qquad
M(t)=\int_0^\infty\bigl[C_0-C(x,t)\bigr]\,dx .
\label{eq:CM}
\end{equation}

Arithmetic is in the binary64 floating-point format, and $\operatorname{fl}(a)$ denotes the stored value of $a$, rounded to nearest. The largest finite number is $\Omega=(1-2^{-53})\,2^{1024}$. A result that rounds above it overflows to $\infty$, a positive result below $2^{-1075}$ underflows to $0$, and $\infty\times0$ is undefined (NaN). The functions $\exp$ and $\operatorname{erfc}$ are taken to be correctly rounded.

\subsection*{(a) A wrong attempt}

\textbf{This attempt is wrong.} Its results carry the subscript w.

The data give $\ell=12~\mu$m, $h=3~\mu\mathrm{m}^{-1}$ and $\beta=36$. The attempt splits the last term of \eqref{eq:G} into two factors, to be evaluated one at a time:
\begin{equation}
T=h\,P\,Q,\qquad P=e^{\beta^2+2\eta\beta},\qquad Q=\operatorname{erfc}(\eta+\beta).
\tag{W1}
\end{equation}
At $\eta=0$ the exponent of $P$ is $1296$, which exceeds $\ln\Omega=709.8$, and $Q$ lies below the underflow threshold. Since $P$ increases and $Q$ decreases with $\eta$, for all $x$ and $x_0$
\begin{equation}
\operatorname{fl}(P)=\infty,\qquad \operatorname{fl}(Q)=0 .
\tag{W2}
\end{equation}
The product is NaN. To obtain a number, the attempt caps the overflowed factor at $\Omega$, arguing that its size cannot matter when the other factor is zero:
\begin{equation}
T_{\mathrm w}=h\times\Omega\times0=0\qquad\text{(wrong)}.
\tag{W3}
\end{equation}
This leaves $G_{\mathrm w}=g(x-x_0)+g(x+x_0)$. The integrals of these two Gaussians over $x_0>0$ add up to the integral of $g$ over the whole line, which is $1$. Hence
\begin{equation}
C_{\mathrm w}(x,t)=C_0,\qquad M_{\mathrm w}=0\qquad\text{(wrong)}.
\tag{W4}
\end{equation}
The wrong answer is that the wafer keeps all its oxygen.

\subsection*{(b) The symptom}

The answer violates the boundary condition. A flat profile has $D\,\partial_xC_{\mathrm w}=0$ at the surface, whereas
\begin{equation}
S\,C_{\mathrm w}(0,t)=S\,C_0=3.00 \times 10^{12}\ \mathrm{cm^{-2}\,s^{-1}} .
\label{eq:residual}
\end{equation}
Oxygen would cross the surface at this rate with no diffusive flux to supply it. Moreover, (W2) remains true for every larger $S$, so the attempt describes a sealed surface in the very limit $S\to\infty$ in which the surface is a perfect sink.

A scan in $\beta$, made by changing $S$ at fixed $D$ and $t$, locates the trouble. Consider the Green's function with both points at the surface, in units of $g(0)$:
\begin{equation}
K(\beta)=\frac{G(0,0,t)}{g(0)}=2-2\sqrt\pi\,\beta\,PQ\big|_{\eta=0}.
\label{eq:K}
\end{equation}
The table compares the procedure of part (a) with the mended formula \eqref{eq:Kint} below. The two columns of logarithms hold the true values at $\eta=0$.

\begin{center}
\begin{tabular}{ccccc}
\hline
$\beta$ & $\log_{10}P$ & $\log_{10}Q$ & $K$, separate factors & $K$, mended\\
\hline
$1$ & $0.43$ & $-0.80$ & $0.484$ & $0.484$\\
$10$ & $43.43$ & $-44.68$ & $0.00985$ & $0.00985$\\
$20$ & $173.72$ & $-175.27$ & $0.00249$ & $0.00249$\\
$36$ & $562.85$ & $-564.65$ & $2$ (wrong) & $7.71 \times 10^{-4}$\\
\hline
\end{tabular}
\end{center}

The value from separate factors falls towards zero and then returns to $2$, the value for $S=0$. In the last row both factors have left the range of the number format. The return is therefore set by $\Omega$ and by the underflow threshold, neither of which occurs in \eqref{eq:problem}.

\subsection*{(c) The faulty line}

Line (W1) is a true identity, and (W2) reports correctly what is stored. The false statement is (W3), which puts the product of two separately stored and capped factors in place of $PQ$. A stored zero says that $Q<2^{-1075}$, and this does not make $PQ$ small when $P$ is itself beyond $\Omega$. At $\eta=0$ the true factors give
\begin{equation}
PQ=10^{562.846}\times10^{-564.651}=0.0157.
\label{eq:product}
\end{equation}
The discarded term is then the fraction $\sqrt\pi\,\beta\,PQ=0.9996$ of the two Gaussians that were kept. The large exponents have to be cancelled algebraically before either factor is evaluated.

\subsection*{(d) The mended derivation}

\paragraph{Images.}
Place one image at $-x_0$ and a line of images of density $a(s)$ at the points $-x_0-s$, $s>0$:
\begin{equation}
G=g(x-x_0)+g(x+x_0)+\int_0^\infty a(s)\,g(x+x_0+s)\,ds .
\label{eq:ansatz}
\end{equation}
For bounded $a$, each term solves the diffusion equation and vanishes as $x\to\infty$. All images lie outside the wafer, so the initial value in $x>0$ is $\delta(x-x_0)$. At $x=0$ the first two terms have the sum $2g(x_0)$ and opposite slopes. After an integration by parts in $s$, the condition $\partial_xG=hG$ reads
\begin{equation}
-a(0)\,g(x_0)-\int_0^\infty a'(s)\,g(x_0+s)\,ds
=2h\,g(x_0)+h\int_0^\infty a(s)\,g(x_0+s)\,ds .
\label{eq:match}
\end{equation}
It holds for all $t>0$ if $a(0)=-2h$ and $a'=-ha$, that is, for $a(s)=-2h\,e^{-hs}$. The line of images is an exponentially weighted line of sinks.

\paragraph{The scaled function.}
The substitution $s=2\ell u$ gives
\begin{equation}
T=2h\int_0^\infty e^{-hs}g(x+x_0+s)\,ds=h\,e^{-\eta^2}E(\eta+\beta),
\label{eq:T}
\end{equation}
where
\begin{equation}
E(z)=\frac2{\sqrt\pi}\int_0^\infty e^{-u^2-2zu}\,du=e^{z^2}\operatorname{erfc}z .
\label{eq:E}
\end{equation}
The last equality follows by completing the square. Since $(\eta+\beta)^2-\eta^2=h(x+x_0)+h^2Dt$, equation \eqref{eq:T} reproduces \eqref{eq:G}. For $z\ge0$ the integral shows that $0<E(z)\le1$. Neither $e^{-\eta^2}$ nor $E$ can overflow, and if $e^{-\eta^2}$ underflows, then $T/h$ is itself below the threshold.

The function $E$ must be evaluated without forming $e^{z^2}$. For $z>0$, put $v=2zu$:
\begin{equation}
E(z)=\frac1{\sqrt\pi\,z}\int_0^\infty e^{-v}\,e^{-v^2/4z^2}\,dv .
\label{eq:Eint}
\end{equation}
For $w>0$, Taylor's theorem places $e^{-w}$ below $1-w+w^2/2$ by less than $w^3/6$. With $w=v^2/4z^2$ and $\int_0^\infty v^ne^{-v}dv=n!$, this yields
\begin{equation}
E_3(z)=\frac1{\sqrt\pi\,z}\left(1-\frac1{2z^2}+\frac3{4z^4}\right),\qquad
0<E_3(z)-E(z)<\frac1{\sqrt\pi\,z}\,\frac{15}{8z^6}.
\label{eq:E3}
\end{equation}
In this anneal every argument satisfies $z\ge\beta$, so $15/(8z^6)$ is at most $8.6 \times 10^{-10}$. The numbers in part (e) are computed with $E_3$.

\paragraph{The two limits.}
Because $e^{-\eta^2}=2\sqrt\pi\,\ell\,g(x+x_0)$, the Green's function becomes
\begin{equation}
\boxed{\;G=g(x-x_0)+\rho\,g(x+x_0),\qquad
\rho=1-2\sqrt\pi\,\beta\,E(\eta+\beta).\;}
\label{eq:stable}
\end{equation}
Equation \eqref{eq:Eint} gives $0<\sqrt\pi\,zE(z)<1$, and therefore $-1<\rho<1$. Since $g(x-x_0)\ge g(x+x_0)$, the function $G$ is positive. As $h\to0$ at fixed $x$, $x_0$ and $t$, the boundedness of $E$ gives $\rho\to1$, the Neumann kernel of a sealed surface. As $h\to\infty$, the limit $\sqrt\pi\,zE(z)\to1$ gives $\rho\to-1$, the Dirichlet kernel of a perfect sink. The attempt used $\rho=1$, whereas the true value at $\eta=0$ is $\rho=-0.9992$.

At $x=x_0=0$, equations \eqref{eq:stable} and \eqref{eq:Eint} give
\begin{equation}
K=1+\rho=2\int_0^\infty e^{-v}\left(1-e^{-v^2/4\beta^2}\right)dv .
\label{eq:Kint}
\end{equation}
The integrand decreases as $\beta$ grows, so the true $K$ cannot return to $2$.

\paragraph{The profile.}
From \eqref{eq:E}, $E'(z)=2zE(z)-2/\sqrt\pi$, and hence
\begin{equation}
\frac{d}{d\eta}\Bigl[\operatorname{erf}\eta+e^{-\eta^2}E(\eta+\beta)\Bigr]
=2\beta\,e^{-\eta^2}E(\eta+\beta).
\label{eq:anti}
\end{equation}
As $dx_0=2\ell\,d\eta$, the right side multiplied by $d\eta$ equals $T\,dx_0$. The integral of $T$ over $x_0>0$ is thus the bracket at $\eta=\infty$, which is $1$, minus the bracket at $\eta=\xi$. The two Gaussians integrate to $1$, so
\begin{equation}
\boxed{\;C(x,t)=C_0\Bigl[\operatorname{erf}\xi+e^{-\xi^2}E(\xi+\beta)\Bigr].\;}
\label{eq:C}
\end{equation}
By \eqref{eq:anti}, $\partial_xC=hC_0\,e^{-\xi^2}E(\xi+\beta)$ is positive, so the concentration rises monotonically with depth. At the surface $C=C_0E(\beta)$ and $\partial_xC=hC_0E(\beta)$. The boundary condition is satisfied, which removes the symptom.

\paragraph{The loss.}
Integrating the diffusion equation over the wafer gives $dM/dt=S\,C(0,t)=S\,C_0E(\beta)$, with $M(0)=0$. The solution is
\begin{equation}
\boxed{\;M=\frac{C_0}{h}\left[E(\beta)-1+\frac{2\beta}{\sqrt\pi}\right].\;}
\label{eq:M}
\end{equation}
Indeed, the bracket vanishes at $\beta=0$, its derivative with respect to $\beta$ is $2\beta E(\beta)$, and $2\beta\,d\beta/dt=h^2D=hS$. Equations \eqref{eq:stable}, \eqref{eq:C} and \eqref{eq:M} hold for all $t>0$ on the half-line with constant positive $D$ and $S$, the last two for a uniform initial concentration.

\subsection*{(e) The size of the error}

The true surface concentration is $C_0E(\beta)=1.57 \times 10^{16}$~cm$^{-3}$, so the attempt is too high by a factor of $63.8$. The true outward flux at the end of the anneal is $4.70 \times 10^{10}$~cm$^{-2}$\,s$^{-1}$. Equation \eqref{eq:C} gives the error at each depth:

\begin{center}
\begin{tabular}{cccc}
\hline
$x$ ($\mu$m) & $C/C_0$, mended & $C_{\mathrm w}/C_0$, wrong & $C_{\mathrm w}/C$\\
\hline
$0$ & $0.0157$ & $1$ & $63.8$\\
$3$ & $0.156$ & $1$ & $6.42$\\
$10$ & $0.457$ & $1$ & $2.19$\\
$20$ & $0.769$ & $1$ & $1.30$\\
$40$ & $0.983$ & $1$ & $1.02$\\
\hline
\end{tabular}
\end{center}

The concentration is below $C_0/2$ down to a depth of $11.1~\mu$m. The attempt misses this depleted layer entirely, and with it the whole loss $M=1.32 \times 10^{15}$~cm$^{-2}$.

The time after which (W2) holds at every point follows from $\beta^2=S^2t/D$. The factor $P$ overflows at every point once $\beta$ exceeds $\sqrt{\ln\Omega}=26.64$, which happens after $7890$~s. The factor $Q$ underflows at every point once $\beta$ exceeds the root of $e^{-\beta^2}E(\beta)=2^{-1075}$. This root is $27.23$ and is reached after $8240$~s. For every longer anneal, the attempt returns (W4).

The same slip has a different effect if it is made after the integration over $x_0$. The second term of \eqref{eq:C} is $PQ$ with $\eta$ replaced by $\xi$, and setting it to zero leaves the Dirichlet profile $C_0\operatorname{erf}\xi$. Its loss is $M_{\mathrm D}=2C_0\ell/\sqrt\pi$, and
\begin{equation}
M_{\mathrm D}-M=\frac{C_0}{h}\bigl[1-E(\beta)\bigr]=3.28 \times 10^{13}\ \mathrm{cm^{-2}},
\label{eq:MD}
\end{equation}
an excess of $2.5$\,\% over the true loss. The boundary condition exposes this version as well: it has $S\,C(0,t)=0$, while its diffusive flux to the surface is $DC_0/(\sqrt\pi\,\ell)=4.70 \times 10^{10}$~cm$^{-2}$\,s$^{-1}$.